# The coupling-constant integrand and kinetic correlation energy of a GGA: a numerical check

```python
"""
Result under test (Hartree atomic units):
  W(lam) = d/dlam { lam^2 E_c[n_(1/lam)] },   n_g(r) = g^3 n(g r)
  GGA:  W(lam) = int n lam [2 eps + D eps](lam*rs, s, zeta)
        T_c    = - int n [eps + D eps](rs, s, zeta)
with eps the correlation energy per electron, D = rs d/drs at fixed s, zeta,
rs the Wigner-Seitz radius, s = |grad n|/(2 kF n), zeta the spin polarization.
W is the correlation part of <Vee> at coupling lam, T_c the kinetic
correlation energy.  Exact identities are tested on two electrons on a sphere;
the GGA formulas (PBE) are tested against libxc energies of scaled densities.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def derivative(func, x, h):
    """Fourth-order central difference."""
    return (8 * (func(x + h) - func(x - h))
            - (func(x + 2 * h) - func(x - 2 * h))) / (12 * h)


# ---------- exact test: two singlet electrons on a sphere of radius R ----------
# Basis: normalized Legendre polynomials of cos(theta12) = 1 - 2 u^2,
# interelectronic distance = 2 R u.  The density is uniform for every coupling.
N_LEG = 120
nodes, weights = np.polynomial.legendre.leggauss(2 * N_LEG + 20)
u_nodes, u_weights = 0.5 * (nodes + 1), 0.5 * weights
ell = np.arange(N_LEG)
leg = np.polynomial.legendre.legvander(1 - 2 * u_nodes**2, N_LEG - 1)
leg = leg * np.sqrt(ell + 0.5)
V_UNIT = 2 * leg.T @ (u_weights[:, None] * leg)
T_UNIT = ell * (ell + 1.0)


def sphere(radius, lam):
    """Total energy, <T> and <Vee> of the ground state at coupling lam."""
    val, vec = np.linalg.eigh(np.diag(T_UNIT) / radius**2
                              + lam * V_UNIT / radius)
    c = vec[:, 0]
    return val[0], c @ (T_UNIT * c) / radius**2, c @ V_UNIT @ c / radius


def sphere_ec(radius):
    """E_c at full coupling: T_s = 0 and <Vee> of the determinant is 1/R."""
    return sphere(radius, 1.0)[0] - 1 / radius


R0 = np.sqrt(3) / 2            # radius with the exact energy 1 hartree
sphere_energy, sphere_tc, _ = sphere(R0, 1.0)
assert abs(sphere_energy - 1) < 1e-4          # finite Legendre basis
sphere_tc_scaling = -derivative(lambda r: r * sphere_ec(r), R0, 0.01)
assert abs(sphere_tc - sphere_tc_scaling) < 1e-7
sphere_w = {}
for lam in (0.3, 0.6, 1.0):
    direct = sphere(R0, lam)[2] - 1 / R0
    scaled = derivative(lambda x: x**2 * sphere_ec(x * R0), lam, 0.01)
    assert abs(direct - scaled) < 1e-7
    sphere_w[lam] = (direct, scaled)

# ---------- PBE correlation and its rs-derivative in closed form ----------
GAMMA = (1 - np.log(2)) / np.pi**2
BETA = 0.06672455060314922
C2 = (np.pi / 4) * (9 * np.pi / 4)**(1 / 3)    # t^2 = C2 s^2/(phi^2 rs)
F2_ZERO = 8 / (9 * (2**(4 / 3) - 2))           # second derivative of f at 0
PW92 = ((0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294),
        (0.01554535, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517),
        (0.0168869, 0.11125, 10.357, 3.6231, 0.88026, 0.49671))


def pw92_piece(rs, par):
    """One PW92 interpolation function G and rs dG/drs."""
    a, alpha, b1, b2, b3, b4 = par
    x = np.sqrt(rs)
    q = 2 * a * (b1 * x + b2 * x**2 + b3 * x**3 + b4 * x**4)
    dq = a * (b1 * x + 2 * b2 * x**2 + 3 * b3 * x**3 + 4 * b4 * x**4)
    log = np.log1p(1 / q)
    g = -2 * a * (1 + alpha * rs) * log
    dg = -2 * a * alpha * rs * log + 2 * a * (1 + alpha * rs) * dq / (q * (q + 1))
    return g, dg


def spin_weights(zeta):
    """Weights of the three PW92 pieces, and the spin factor phi."""
    f = ((1 + zeta)**(4 / 3) + (1 - zeta)**(4 / 3) - 2) / (2**(4 / 3) - 2)
    phi = 0.5 * ((1 + zeta)**(2 / 3) + (1 - zeta)**(2 / 3))
    return (1 - f * zeta**4, f * zeta**4, -f * (1 - zeta**4) / F2_ZERO), phi


def pbe(rs, s, zeta, t2_slope=-1.0):
    """PBE pieces; t2_slope = dln(t^2)/dln(rs): -1 at fixed s, 0 at fixed t."""
    wts, phi = spin_weights(zeta)
    pieces = [pw92_piece(rs, par) for par in PW92]
    eu = sum(w * p[0] for w, p in zip(wts, pieces))
    deu = sum(w * p[1] for w, p in zip(wts, pieces))
    g3 = GAMMA * phi**3
    t2 = C2 * s**2 / (phi**2 * rs)
    em1 = np.expm1(-eu / g3)
    big_a = BETA / GAMMA / em1
    a = (em1 + 1) / em1 * deu / g3
    u = big_a * t2
    den = 1 + u + u**2
    frac, dfrac = (1 + u) / den, -u * (2 + u) / den**2
    y = BETA / GAMMA * t2
    q = y * frac
    dq = y * (t2_slope * frac + dfrac * u * (a + t2_slope))
    h, dh = g3 * np.log1p(q), g3 * dq / (1 + q)
    return dict(eu=eu, deu=deu, t2=t2, e=em1 + 1, A=big_a, a=a, u=u, F=frac,
                Q=q, DQ=dq, H=h, DH=dh, eps=eu + h, deps=deu + dh)


def libxc_point(rs, s, zeta):
    """libxc PBE correlation per electron from density and gradient."""
    n = 3 / (4 * np.pi * rs**3)
    grad = 2 * (3 * np.pi**2 * n)**(1 / 3) * n * s
    rho = np.zeros((2, 4, 1))
    for i, share in enumerate(((1 + zeta) / 2, (1 - zeta) / 2)):
        rho[i, 0, 0], rho[i, 3, 0] = share * n, share * grad
    return np.ravel(dft.libxc.eval_xc("GGA_C_PBE", rho, spin=1)[0])[0]


for rs_t, s_t, z_t in ((2.0, 1.0, 0.0), (0.5, 0.4, 0.6), (5.0, 2.0, 0.3)):
    p = pbe(rs_t, s_t, z_t)
    slope = derivative(lambda r: libxc_point(r, s_t, z_t), rs_t, 0.005 * rs_t)
    assert abs(p["eps"] - libxc_point(rs_t, s_t, z_t)) < 1e-7
    assert abs(p["deps"] - rs_t * slope) < 1e-7
point = pbe(2.0, 1.0, 0.0)
point_tau_fd = -derivative(lambda r: r * libxc_point(r, 1.0, 0.0), 2.0, 0.01)

# ---------- high- and low-density limits at zeta = 0, s = 1 ----------
omega = -2 * PW92[0][0] * np.log(2 * PW92[0][0] * PW92[0][2])
chi = BETA / GAMMA * C2 * np.exp(-omega / GAMMA)
eps_limit = -GAMMA * np.log(1 + 1 / (chi + chi**2))
dense = pbe(1e-8, 1.0, 0.0)
assert abs(dense["eps"] - eps_limit) < 2e-5


def ratio(p):
    """Local kinetic part divided by the size of the correlation energy."""
    return (p["eps"] + p["deps"]) / p["eps"]


assert abs(ratio(dense) - 1) < 2e-3
ratio_low = [ratio(pbe(r, 1.0, 0.0)) for r in (1e6, 1e8)]
assert abs(ratio_low[1] / ratio_low[0] - 0.1) < 0.005
half_weights, half_phi = spin_weights(0.5)
log_mismatch = (sum(w * par[0] for w, par in zip(half_weights, PW92))
                / (GAMMA * half_phi**3))

rs_scan, s_scan, z_scan = np.meshgrid(np.logspace(-2, 2, 81),
                                      np.linspace(0, 3, 61),
                                      np.linspace(0, 1, 11), indexing="ij")
scan_ratio = ratio(pbe(rs_scan, s_scan, z_scan))

# ---------- carbon atom, triplet, unrestricted PBE ----------
mol = gto.M(atom="C 0 0 0", basis="def2-tzvp", spin=2, verbose=0)
mf = dft.UKS(mol)
mf.xc = "PBE,PBE"
mf.grids.level = 4
mf.conv_tol = 1e-9
mf.kernel()
if not mf.converged:
    mf = mf.newton()
    mf.kernel()
assert mf.converged
dm = np.asarray(mf.make_rdm1())
ao = dft.numint.eval_ao(mol, mf.grids.coords, deriv=1)
rho = np.array([dft.numint.eval_rho(mol, ao, d, xctype="GGA") for d in dm])
keep = rho[:, 0].sum(axis=0) > 1e-10
rho, wt = rho[:, :, keep], mf.grids.weights[keep]
dens = rho[:, 0].sum(axis=0)
grad_norm = np.linalg.norm(rho[:, 1:4].sum(axis=0), axis=0)
rs = (3 / (4 * np.pi * dens))**(1 / 3)
s = grad_norm / (2 * (3 * np.pi**2 * dens)**(1 / 3) * dens)
zeta = np.clip((rho[0, 0] - rho[1, 0]) / dens, -1, 1)
electrons = wt @ dens
assert abs(electrons - 6) < 1e-4


def scaled_energy(g, code="GGA_C_PBE"):
    """libxc correlation energy of g^3 n(g r), on grid points r/g."""
    new = rho * g**3
    new[:, 1:4] *= g
    arg = new if code.startswith("GGA") else np.ascontiguousarray(new[:, 0])
    eps = np.ravel(dft.libxc.eval_xc(code, arg, spin=1)[0])
    return (wt / g**3) @ (new[:, 0].sum(axis=0) * eps)


def w_closed(lam):
    """Coupling-constant integrand from the closed-form rs-derivative."""
    p = pbe(lam * rs, s, zeta)
    return (wt * dens) @ (lam * (2 * p["eps"] + p["deps"]))


atom = pbe(rs, s, zeta)
nw = wt * dens
ec, ec_unif = nw @ atom["eps"], nw @ atom["eu"]
tc = -nw @ (atom["eps"] + atom["deps"])
tc_unif = -nw @ (atom["eu"] + atom["deu"])
tc_grad = -nw @ (atom["H"] + atom["DH"])
tc_ref = -scaled_energy(1.0) + derivative(scaled_energy, 1.0, 0.01)
tc_unif_ref = (-scaled_energy(1.0, "LDA_C_PW_MOD")
               + derivative(lambda g: scaled_energy(g, "LDA_C_PW_MOD"), 1.0, 0.01))
assert abs(ec - scaled_energy(1.0)) < 1e-6
assert abs(tc - tc_ref) < 1e-6
assert abs(tc_unif - tc_unif_ref) < 1e-6

fixed_t = pbe(rs, s, zeta, t2_slope=0.0)
tc_fixed_t = -nw @ (fixed_t["eps"] + fixed_t["deps"])
assert abs(tc_fixed_t - tc_ref) > 1e-2

w_table = []
for lam in (0.25, 0.5, 0.75, 1.0):
    ref = derivative(lambda x: x**2 * scaled_energy(1 / x), lam, 0.01 * lam)
    w_table.append((lam, w_closed(lam), ref))
    assert abs(w_table[-1][1] - ref) < 1e-6
assert np.all(np.diff([row[1] for row in w_table]) < 0)
gx, gw = np.polynomial.legendre.leggauss(20)
ec_integrated = sum(0.5 * b * w_closed(0.5 * (a + 1)) for a, b in zip(gx, gw))
assert abs(ec_integrated - ec) < 1e-5
assert 0 < tc < -ec

# ---------- output ----------
print("TWO ELECTRONS ON A SPHERE (exact identities)")
print(f"radius R = {R0:.6f} bohr; total energy = {sphere_energy:.6f} hartree")
print(f"E_c = {sphere_ec(R0):.6f} hartree")
print(f"T_c from <T> = {sphere_tc:.8f} hartree")
print(f"T_c from -d(R E_c)/dR = {sphere_tc_scaling:.8f} hartree")
for lam, (direct, scaled) in sphere_w.items():
    print(f"W({lam:.1f}): direct {direct:.8f}, scaling {scaled:.8f} hartree")
print("PBE CONSTANTS")
print(f"gamma = {GAMMA:.7f}, beta = {BETA:.7f}, c^2 = {C2:.6f}")
print("LOCAL POINT rs = 2 bohr, s = 1, zeta = 0 (D = rs d/drs, fixed s)")
print(f"t^2 = {point['t2']:.6f}, e = {point['e']:.6f}, A = {point['A']:.6f}")
print(f"u = {point['u']:.6f}, a = {point['a']:.6f}, F = {point['F']:.6f}")
print(f"Q = {point['Q']:.6f}, DQ = {point['DQ']:.6f}")
print(f"eps_unif = {point['eu']:.7f}, D eps_unif = {point['deu']:.7f} hartree")
print(f"H = {point['H']:.7f}, DH = {point['DH']:.7f} hartree")
print(f"eps_c = {point['eps']:.7f}, D eps_c = {point['deps']:.7f} hartree")
print(f"w(1) = 2 eps_c + D eps_c = {2*point['eps']+point['deps']:.7f} hartree")
print(f"tau_c closed form = {-(point['eps']+point['deps']):.7f} hartree")
print(f"tau_c from libxc differences = {point_tau_fd:.7f} hartree")
print("LIMITS at s = 1, zeta = 0")
print(f"omega = {omega:.6f} hartree, chi = {chi:.6f}")
print(f"eps_c limit formula, rs -> 0: {eps_limit:.6f} hartree")
print(f"eps_c at rs = 1e-8 bohr: {dense['eps']:.6f} hartree")
print(f"tau_c/|eps_c| at rs = 1e-8 bohr: {ratio(dense):.5f}")
print(f"tau_c/|eps_c| at rs = 1e6 bohr: {ratio_low[0]:.4e}")
print(f"tau_c/|eps_c| at rs = 1e8 bohr: {ratio_low[1]:.4e}")
print(f"zeta = 0.5: PW92 log coefficient/(gamma phi^3) = {log_mismatch:.4f}")
print("SCAN on a coarse grid, which misses the true maximum: rs 0.01-100 bohr, s 0-3, zeta 0-1")
print(f"tau_c/|eps_c|: min {scan_ratio.min():.4f}, max {scan_ratio.max():.4f}")
print("CARBON ATOM, triplet, UKS PBE/def2-TZVP")
print(f"total energy = {mf.e_tot:.5f} hartree; electrons = {electrons:.5f}")
print(f"E_c = {ec:.6f} hartree = {ec*HARTREE_EV:.4f} eV")
print(f"E_c parts: uniform {ec_unif:.6f}, gradient {ec-ec_unif:.6f} hartree")
for lam, closed, ref in w_table:
    print(f"W({lam:.2f}): closed {closed:.6f}, scaled libxc {ref:.6f} hartree")
print(f"integral of W over 0..1 = {ec_integrated:.6f} hartree")
print(f"T_c = {tc:.6f} hartree = {tc*HARTREE_EV:.4f} eV")
print(f"T_c from scaled libxc energies = {tc_ref:.6f} hartree")
print(f"T_c parts: uniform {tc_unif:.6f}, gradient {tc_grad:.6f} hartree")
print(f"T_c/|E_c| = {-tc/ec:.4f}")
print(f"wrong T_c with t held fixed = {tc_fixed_t:.6f} hartree")
print("OK")
```

Printed output:

```
TWO ELECTRONS ON A SPHERE (exact identities)
radius R = 0.866025 bohr; total energy = 1.000004 hartree
E_c = -0.154697 hartree
T_c from <T> = 0.10396454 hartree
T_c from -d(R E_c)/dR = 0.10396454 hartree
W(0.3): direct -0.11261753, scaling -0.11261753 hartree
W(0.6): direct -0.18966379, scaling -0.18966379 hartree
W(1.0): direct -0.25866145, scaling -0.25866145 hartree
PBE CONSTANTS
gamma = 0.0310907, beta = 0.0667246, c^2 = 1.507303
LOCAL POINT rs = 2 bohr, s = 1, zeta = 0 (D = rs d/drs, fixed s)
t^2 = 0.753652, e = 4.219190, A = 0.666667
u = 0.502434, a = 0.851535, F = 0.856149
Q = 1.384763, DQ = -1.335504
eps_unif = -0.0447595, D eps_unif = 0.0202000 hartree
H = 0.0270209, DH = -0.0174113 hartree
eps_c = -0.0177386, D eps_c = 0.0027887 hartree
w(1) = 2 eps_c + D eps_c = -0.0326885 hartree
tau_c closed form = 0.0149499 hartree
tau_c from libxc differences = 0.0149499 hartree
LIMITS at s = 1, zeta = 0
omega = 0.046643 hartree, chi = 0.721626
eps_c limit formula, rs -> 0: -0.018359 hartree
eps_c at rs = 1e-8 bohr: -0.018360 hartree
tau_c/|eps_c| at rs = 1e-8 bohr: 1.00000
tau_c/|eps_c| at rs = 1e6 bohr: 2.0981e-03
tau_c/|eps_c| at rs = 1e8 bohr: 2.1003e-04
zeta = 0.5: PW92 log coefficient/(gamma phi^3) = 1.0162
SCAN on a coarse grid, which misses the true maximum: rs 0.01-100 bohr, s 0-3, zeta 0-1
tau_c/|eps_c|: min 0.1419, max 1.1286
CARBON ATOM, triplet, UKS PBE/def2-TZVP
total energy = -37.79597 hartree; electrons = 6.00000
E_c = -0.144030 hartree = -3.9193 eV
E_c parts: uniform -0.356088, gradient 0.212058 hartree
W(0.25): closed -0.079629, scaled libxc -0.079629 hartree
W(0.50): closed -0.149130, scaled libxc -0.149130 hartree
W(0.75): closed -0.211087, scaled libxc -0.211087 hartree
W(1.00): closed -0.267250, scaled libxc -0.267250 hartree
integral of W over 0..1 = -0.144030 hartree
T_c = 0.123220 hartree = 3.3530 eV
T_c from scaled libxc energies = 0.123220 hartree
T_c parts: uniform 0.226463, gradient -0.103243 hartree
T_c/|E_c| = 0.8555
wrong T_c with t held fixed = 0.042311 hartree
OK
```
